\section*{Exact and midpoint finite-volume conductances of a cylindrical shell}

\section*{Question}

A ring of n-type GaN lies on a semi-insulating GaN substrate. Metal fills the hole of the ring and surrounds its outer edge, so that the contacts are the two cylindrical side walls, at radii $a$ and $b=2a$. The layer has thickness $t$ along the axis and uniform conductivity $\sigma$. Each wall is an equipotential, the inner one higher by $V>0$. The top and bottom faces carry no current, and the current flows radially outwards.

The data are $a=10\ \mu\mathrm{m}$, $b=20\ \mu\mathrm{m}$, $t=2\ \mu\mathrm{m}$, $V=0.1$ V, temperature 300 K, electron density $n=10^{17}\ \mathrm{cm^{-3}}$ and mobility $\mu_n=600\ \mathrm{cm^2/Vs}$. Density and mobility are rough typical values.

\begin{enumerate}
\item Derive the field $E(r)$ and the exact conductance $G=I/V$ for general $a$ and $b$.
\item A device simulator places one node on each wall and one control-volume face halfway between them. Derive the conductance $G_{\rm mid}$ that it assigns to this link.
\item Find $G_{\rm mid}/G$ for $b=2a$, and evaluate it by hand without a table of logarithms. Is the midpoint value too large or too small, and by how many percent? Discuss thin and thick shells.
\item Explain the sign of the error from the field. Find the face radius that would make the link exact, and show what follows for a chain of such links.
\item The shell is divided into $N$ cells of equal width, each with a midpoint link. Find the conductance of the chain and the leading error at large $N$.
\item Evaluate both conductances, the currents and the relevant fields for the GaN ring.
\item Estimate the main effects left out of the model. Which of them change the ratio found in part 3, and which change the conductance alone?
\end{enumerate}

\section*{Model answers}

\subsection*{Part 1: the exact conductance}

In the steady state no charge accumulates, so the same current $I$ crosses every cylinder of radius $r$ between the walls. Such a cylinder has area $2\pi r t$, and Ohm's law gives the current density $\sigma E(r)$. Therefore
\begin{equation}
I=2\pi r t\,\sigma E(r),
\qquad
E(r)=\frac{I}{2\pi\sigma t}\,\frac1r .
\label{eq:current}
\end{equation}
The field falls as $1/r$ because the same current spreads over a growing area. With $E=-d\phi/dr$, the voltage is the integral of the field from the inner to the outer wall:
\begin{equation}
V=\phi(a)-\phi(b)=\int_a^b E\,dr
=\frac{I}{2\pi\sigma t}\int_a^b\frac{dr}{r}
=\frac{I}{2\pi\sigma t}\ln\frac ba .
\end{equation}
Solving for $I/V$, and putting the resulting $I$ back into \eqref{eq:current}, we find
\begin{equation}
G=\frac{2\pi\sigma t}{\ln(b/a)},
\qquad
E(r)=\frac{V}{r\ln(b/a)} .
\label{eq:exact}
\end{equation}
The conductance depends on the radii through their ratio alone. Doubling both radii doubles the area and also the path length, and the two changes cancel.

\subsection*{Part 2: the midpoint link}

A finite-volume method balances the currents through the faces of its control volumes. Here the face between the two nodes lies at
\begin{equation}
m=\frac{a+b}{2},
\end{equation}
and has area $2\pi m t$. The exact current through it is $2\pi m t\,\sigma E(m)$. The simulator knows the two node potentials but not the local field, so it replaces $E(m)$ by the mean field between the nodes:
\begin{equation}
E(m)\;\longrightarrow\;\bar E=\frac{V}{b-a}.
\end{equation}
The current becomes $2\pi m t\,\sigma V/(b-a)$. Division by $V$ gives
\begin{equation}
G_{\rm mid}=2\pi\sigma t\,\frac{m}{b-a}.
\label{eq:mid}
\end{equation}
For $b=2a$ we have $m=3a/2$ and $b-a=a$, hence $G_{\rm mid}=2\pi\sigma t\times\frac32$. The area of the face is correct; the approximation lies in the field.

\subsection*{Part 3: the ratio}

Dividing \eqref{eq:mid} by \eqref{eq:exact} removes the common factor $2\pi\sigma t$:
\begin{equation}
\frac{G_{\rm mid}}{G}=\frac{m}{b-a}\ln\frac ba ,
\qquad
\left.\frac{G_{\rm mid}}{G}\right|_{b=2a}=\frac32\ln2 .
\label{eq:ratio}
\end{equation}
To evaluate this by hand, define
\begin{equation}
\delta=\frac{b-a}{b+a}.
\end{equation}
Then $m/(b-a)=(a+b)/[2(b-a)]=1/(2\delta)$. Also $1+\delta=2b/(a+b)$ and $1-\delta=2a/(a+b)$, so that $b/a=(1+\delta)/(1-\delta)$. The series
\begin{align}
\ln(1+\delta)&=\delta-\frac{\delta^2}{2}+\frac{\delta^3}{3}-\frac{\delta^4}{4}+\cdots,\\
-\ln(1-\delta)&=\delta+\frac{\delta^2}{2}+\frac{\delta^3}{3}+\frac{\delta^4}{4}+\cdots
\end{align}
hold for $0<\delta<1$. In their sum the even powers cancel and the odd ones double:
\begin{equation}
\ln\frac ba=2\left(\delta+\frac{\delta^3}{3}+\frac{\delta^5}{5}+\cdots\right).
\label{eq:logseries}
\end{equation}
Multiplication by $1/(2\delta)$ yields
\begin{equation}
\frac{G_{\rm mid}}{G}=1+\frac{\delta^2}{3}+\frac{\delta^4}{5}+\frac{\delta^6}{7}+\cdots .
\label{eq:series}
\end{equation}
Every correction is positive, so the midpoint value is too large for any $b>a$. For $b=2a$, $\delta=1/3$ and
\begin{equation}
\frac{G_{\rm mid}}{G}=1+\frac1{27}+\frac1{405}+\frac1{5103}+\cdots .
\end{equation}
The four terms shown add up to $1.039702$. The omitted terms are $\delta^8/9+\delta^{10}/11+\cdots$. Replacing all their denominators by 9 makes the sum larger and turns it into a geometric series, so the remainder is less than
\begin{equation}
\frac{\delta^8}{9}\,\frac{1}{1-\delta^2}=\frac{1}{9\times6561}\times\frac98=\frac1{52488}<2\times10^{-5}.
\end{equation}
The ratio is thus $1.0397$. The midpoint conductance is 3.97 percent too large relative to the exact one, or four percent in round figures. Correspondingly the midpoint resistance is too small by $1-1/1.0397=3.8$ percent of the exact resistance.

For a thin shell $\delta$ is small and the excess tends to $\delta^2/3$: curvature hardly matters across a gap much narrower than the radius. At $b/a=1.1$ the excess is 0.076 percent. For a thick shell, $b\gg a$, the factor $m/(b-a)$ tends to $1/2$ and the ratio approaches $\frac12\ln(b/a)$, which grows without limit. A single midpoint link is then useless, since most of the voltage drop is crowded near the inner wall.

\subsection*{Part 4: origin and cure of the error}

The true field at the face is $E(m)=V/[m\ln(b/a)]$. Comparison with the mean field gives
\begin{equation}
\frac{\bar E}{E(m)}=\frac{V}{b-a}\,\frac{m\ln(b/a)}{V}
=\frac{m}{b-a}\ln\frac ba=\frac{G_{\rm mid}}{G}.
\end{equation}
The whole error is therefore the substitution of the mean field for the smaller local field at $m$.

That the local field is smaller follows from the shape of $1/r$. This function is convex, so its graph lies above its tangent at $r=m$:
\begin{equation}
\frac1r\ge\frac1m-\frac{r-m}{m^2},
\end{equation}
with equality at $r=m$ alone. Integrate from $a$ to $b$. The linear term vanishes because the interval is symmetric about $m$, leaving
\begin{equation}
\ln\frac ba>\frac{b-a}{m}.
\end{equation}
The left side is proportional to the exact resistance and the right side, with the same factor $1/(2\pi\sigma t)$, to the midpoint resistance. The steep rise of the field towards the inner wall adds more voltage than its slow fall towards the outer wall removes.

Now let the face radius be an unknown $\rho$. The link conductance $2\pi\sigma t\,\rho/(b-a)$ equals $G$ if
\begin{equation}
\rho=\frac{b-a}{\ln(b/a)},
\label{eq:logmean}
\end{equation}
which is the logarithmic mean of $a$ and $b$. It is also the radius at which the local field equals the mean field, as setting $V/[\rho\ln(b/a)]=V/(b-a)$ shows. For the ring, $\rho=10\ \mu\mathrm{m}/\ln2=14.43\ \mu\mathrm{m}$, slightly inside the midpoint at $15\ \mu\mathrm{m}$.

Consider a chain with nodes $a=r_0<r_1<\dots<r_N=b$ and the area radius \eqref{eq:logmean} in each cell. The resistances add:
\begin{equation}
\sum_{i=1}^N\frac{\ln(r_i/r_{i-1})}{2\pi\sigma t}
=\frac{1}{2\pi\sigma t}\ln\left(\frac{r_1}{r_0}\frac{r_2}{r_1}\cdots\frac{r_N}{r_{N-1}}\right)
=\frac{\ln(b/a)}{2\pi\sigma t}.
\end{equation}
The intermediate radii cancel, so the chain has the exact conductance for any $N$ and any spacing. Its current is exact and so is the voltage drop over each cell, hence the node potentials are exact too. This rests on a uniform $\sigma$ and on a current that is the same throughout each cell. If the conductivity varies inside a cell, the integral of part 1 changes and the logarithmic link is in general only an approximation. If electron--hole pairs are generated there, the electron current alone is no longer the same through every cylinder, although the total current still is; a logarithmic link for the electron current is then not exact either.

\subsection*{Part 5: refinement with midpoint links}

For $b=2a$ the cell width is $h=a/N$, and the centre of cell $i$ is
\begin{equation}
m_i=a+\left(i-\tfrac12\right)h=\frac aN\left(N+i-\tfrac12\right).
\end{equation}
By \eqref{eq:mid} its resistance is $h/(2\pi\sigma t\,m_i)$, and $h/m_i=1/(N+i-\frac12)$. Adding the resistances in series gives
\begin{equation}
G_N=\frac{2\pi\sigma t}{S_N},\qquad
S_N=\sum_{i=1}^{N}\frac{1}{N+i-\frac12},\qquad
\frac{G_N}{G}=\frac{\ln2}{S_N}.
\end{equation}
One cell gives $S_1=1/1.5$ and returns part 3. Two cells give $S_2=1/2.5+1/3.5=0.68571$ and $G_2/G=0.69315/0.68571=1.0108$.

For the leading error, apply \eqref{eq:logseries} to one cell, with $\delta_i=h/(2m_i)$. Its exact resistance, in units of $1/(2\pi\sigma t)$, is $2\delta_i+2\delta_i^3/3+\cdots$, while the midpoint link supplies $2\delta_i=h/m_i$. The missing part is
\begin{equation}
\frac{2\delta_i^3}{3}=\frac23\,\frac{h^3}{8m_i^3}=\frac{h^3}{12m_i^3}
\end{equation}
to leading order. Summing over the cells and replacing the sum $\sum h/m_i^3$ by an integral, which is permitted at this order, we obtain
\begin{equation}
\ln2-S_N\simeq\frac{h^2}{12}\int_a^{2a}\frac{dr}{r^3}
=\frac{h^2}{24}\left(\frac1{a^2}-\frac1{4a^2}\right)
=\frac{h^2}{32a^2}=\frac1{32N^2}.
\end{equation}
Since $\ln2/S_N-1=(\ln2-S_N)/S_N$ and $S_N\to\ln2$, the relative excess of the conductance is
\begin{equation}
\frac{G_N}{G}-1\simeq\frac{1}{32N^2\ln2}=\frac{4.51\%}{N^2}.
\end{equation}
The full sums give excesses of 3.97, 1.08, 0.279 and 0.070 percent for $N=1,2,4,8$; the leading formula gives 4.51, 1.13, 0.282 and 0.070 percent. The four percent thus belongs to one link across the whole shell. Each halving of the cell width reduces the error by a factor that approaches four.

\subsection*{Part 6: the GaN ring}

The conductivity is
\begin{equation}
\sigma=qn\mu_n=(1.6022\times10^{-19}\ \mathrm C)(10^{17}\ \mathrm{cm^{-3}})(600\ \mathrm{cm^2/Vs})=9.613\ \mathrm{S/cm}.
\end{equation}
With $t=2\times10^{-4}$ cm, the conductances are
\begin{align}
G&=\frac{2\pi(9.613)(2\times10^{-4})}{0.69315}\ \mathrm S=17.43\ \mathrm{mS},\\
G_{\rm mid}&=2\pi(9.613)(2\times10^{-4})(1.5)\ \mathrm S=18.12\ \mathrm{mS}.
\end{align}
At 0.1 V the currents are 1.743 mA and 1.812 mA. A direct numerical solution of the radial Laplace equation, $\phi''+\phi'/r=0$ with the wall potentials fixed, also gives 17.43 mS.

The exact field falls from 144.3 V/cm at the inner wall to 72.1 V/cm at the outer wall. At the midpoint it is 96.2 V/cm, whereas the link uses $0.1\ \mathrm V/10^{-3}\ \mathrm{cm}=100$ V/cm. The quotient $100/96.18=1.040$ is the ratio $G_{\rm mid}/G$ of part 3.

\subsection*{Part 7: what the model leaves out}

\paragraph{Contacts.} With a rough specific contact resistance $\rho_c=10^{-6}\ \Omega\,\mathrm{cm^2}$, each wall adds $\rho_c$ divided by its area:
\begin{equation}
R_c=\frac{\rho_c}{2\pi t}\left(\frac1a+\frac1b\right)=1.19\ \Omega .
\end{equation}
This is 2.1 percent of the shell resistance $1/G=57.38\ \Omega$. Any tunnelling through the metal--semiconductor barrier is contained in $\rho_c$. Because $R_c$ is the same in both calculations, it dilutes the discrepancy: for the complete device the midpoint excess is 3.89 instead of 3.97 percent. The assumed $\rho_c$ is that of a good ohmic contact, which is not assured at this doping. At $10^{-5}\ \Omega\,\mathrm{cm^2}$ the contacts would add 21 percent to the shell resistance, and the midpoint excess would be 3.27 percent.

\paragraph{Surface depletion.} Let the bands bend by a rough $V_s=0.6$ V at the top surface, with relative permittivity 9. In a fully depleted layer of width $w$ the charge density is that of the net donors, taken here as $qn$ (all donors ionised in the neutral layer), the field rises linearly to $qnw/\varepsilon$, and the potential drop is $V_s=qnw^2/(2\varepsilon)$. Hence $w=\sqrt{2\varepsilon V_s/(qn)}=77$ nm, and 3.9 percent of the thickness is lost. The figure is rough: the soft edge of the depleted layer, incomplete ionisation of donors up to 25 meV deep and a permittivity between 9 and 10.4 move it between about 3.4 and 4.1 percent. Depletion at the junction with the semi-insulating substrate can take a comparable further share; it is left out here. If $w$ is the same at all radii, both conductances fall by this fraction and their ratio is unchanged. A one-link simulation that includes the depletion would give $18.12\times(1-0.0386)=17.42$ mS, almost the exact value without depletion. This agreement is an accident: the midpoint link happens to raise the simulated conductance by about as much as the depletion lowers it. Both 17.42 mS and the undepleted 17.43 mS are about four percent above the exact conductance of the depleted ring. The agreement would conceal the depletion from anyone comparing the simulation with \eqref{eq:exact}.

\paragraph{Velocity saturation.} Take the drift speed as $v=\mu_nE/(1+\mu_nE/v_s)$, with a rough $v_s=2\times10^7$ cm/s and the density held uniform. Current conservation makes $v=A/r$ with constant $A$. Inverting the speed law gives $E=v/[\mu_n(1-v/v_s)]$, and $A$ follows from $\int_a^bE\,dr=V$. The numerical solution lowers the current by 0.31 percent. This figure belongs to the assumed law: with $v=\mu_nE/[1+(\mu_nE/v_s)^2]^{1/2}$ the loss is only 0.0005 percent. The loss depends on the local field, so it does not cancel strictly from the ratio, but the shift is small: with the first law applied to the link at its mean field, the midpoint excess is 3.98 instead of 3.97 percent.

\paragraph{Temperature.} The power is $GV^2=0.174$ mW. If the heat spreads from a hemisphere of radius $a$ into a substrate of thermal conductivity $\kappa=2$ W/(cm\,K), a rough value, the thermal resistance is
\begin{equation}
\int_a^\infty\frac{dr}{2\pi\kappa r^2}=\frac1{2\pi\kappa a}=80\ \mathrm{K/W}.
\end{equation}
The estimated heating is 0.014 K, which is negligible. Operation at 400 K is another matter: with an assumed mobility law $T^{-3/2}$ and fixed electron density, both conductances are multiplied by 0.65 (about 0.7 if the further ionisation of donors 15 to 25 meV deep is included). The ratio is unaffected, because $\sigma$ remains uniform.

\paragraph{Statistics, breakdown and anisotropy.} For a rough effective mass of 0.2 electron masses, the density is 0.045 of the effective density of states, so the electrons are nondegenerate. In any case a uniform density causes no diffusion current, and $n$ and $\mu_n$ are given. The peak radial field is about $5\times10^{-5}$ of a rough critical field of 3 MV/cm. The field across the surface depletion layer is much larger, $2V_s/w\approx0.16$ MV/cm at the surface, but still only about 5 percent of the critical field. If the layer is a c-plane film, the hexagonal symmetry makes the in-plane conductivity isotropic, as radial flow requires.

\paragraph{Comparison with a real ring.} The parameters are those of a moderately doped GaN layer at low bias. The assumption most likely to fail is that of side-wall contacts: with metal on the top surface, current turns downwards beneath it and is not radial there. Equation \eqref{eq:exact} then describes the region between the contacts only approximately, because the current is still turning near the contact edges. The corrections there and beneath the metal are not small, because the layer thickness is a fifth of the gap. A numerical solution in $r$ and $z$, with a top disc of radius $a$ and a top ring from $b$ to $30\ \mu\mathrm{m}$, gives a conductance 16 to 17 percent below \eqref{eq:exact} for ideal contacts and about 19 percent below it for $\rho_c=10^{-6}\ \Omega\,\mathrm{cm^2}$, several times the depletion loss or the midpoint error. Among the effects estimated, use at 400 K moves the conductance most, by 35 percent under the assumed mobility law and fixed electron density. Depletion at the top surface moves it about as much as the midpoint error does. The midpoint error differs from these in kind: it comes from the mesh, and it can be made as small as desired by refinement, or, where the conductivity is uniform, removed by the area radius \eqref{eq:logmean} without knowing the value of that conductivity.

\section*{Calculated quantities}
\begin{verbatim}
inner, outer, midpoint radius: 10.0, 20.0, 15.0 um
thickness: 2.0 um; bias: 0.10 V; T: 300 K
electron density: 1.0e+17 cm^-3; mobility: 600 cm2/Vs
conductivity: 9.6131 S/cm
ln 2: 0.693147; 1/ln 2: 1.442695
exact conductance: 17.4279 mS
exact conductance from Laplace equation: 17.4279 mS
midpoint conductance: 18.1202 mS
ratio midpoint/exact: 1.039721
midpoint excess: 3.972 percent
series terms for ratio: 1.000000, 0.037037, 0.002469, 0.000196
sum of these four terms: 1.039702
exact current: 1.7428 mA
midpoint current: 1.8120 mA
field at inner wall: 144.27 V/cm
field at midpoint: 96.18 V/cm
field at outer wall: 72.13 V/cm
mean field: 100.00 V/cm
logarithmic-mean radius: 14.4270 um
excess with 1 midpoint links: 3.97208 percent
excess with 2 midpoint links: 1.08396 percent
excess with 4 midpoint links: 0.27882 percent
excess with 8 midpoint links: 0.07025 percent
excess with 64 midpoint links: 0.00110 percent
leading excess times N^2: 4.5084 percent
thin shell b/a=1.1, excess: 0.07569 percent
thin shell b/a=1.1, d^2/3: 0.07559 percent
specific contact resistance (rough): 1.0e-06 ohm cm2
exact shell resistance: 57.379 ohm
both contacts: 1.194 ohm
contacts/shell resistance: 2.08 percent
midpoint excess with contacts: 3.888 percent
band bending: 0.6 V; relative permittivity: 9.0
depletion width: 77.3 nm
thickness lost to depletion: 3.86 percent
saturation velocity (rough): 2.0e+07 cm/s
current loss by velocity saturation: 0.311 percent
thermal conductivity (rough): 2.0 W/(cm K)
thermal resistance: 79.6 K/W
dissipated power: 0.1743 mW
self-heating: 0.0139 K
conductance loss by self-heating: 0.0069 percent
conductance factor at 400 K, T^-1.5 law: 0.650
effective mass (rough): 0.2 electron masses
effective density of states: 2.244e+18 cm^-3
electron density / density of states: 0.0446
critical field (rough): 3.0 MV/cm
peak field / critical field: 4.81e-05
\end{verbatim}
